# Exchange between two distant hydrogenic centres

## Premises and units

Two electrons are bound to two fixed centres A and B, each of charge $+e$. The centres are either protons in H$_2$ or shallow donors in a model semiconductor with a single isotropic band of effective mass $m^*$ and relative permittivity $\varepsilon_r$. Lengths are in units of $a^*=a_0\varepsilon_r m_e/m^*$ and energies in units of $E^*=E_h(m^*/m_e)/\varepsilon_r^2$, where $a_0$ is the bohr and $E_h$ the hartree. For H$_2$, $m^*=m_e$ and $\varepsilon_r=1$. Both systems then have the Hamiltonian

$$H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2-\frac1{r_{1A}}-\frac1{r_{1B}}-\frac1{r_{2A}}-\frac1{r_{2B}}+\frac1{r_{12}}+\frac1R .$$

It is real, spin-independent and symmetric under exchange of the electrons, and its potential $V$ is local. The lowest singlet and the lowest triplet are taken to be bound states, with energies $E_S$ and $E_T$.

## The ground state is a singlet

1. Since $H$ is real, the ground state $\Psi$ can be chosen real. It minimises $\int(\tfrac12|\nabla\Psi|^2+V\Psi^2)$ at fixed norm.
2. Almost everywhere $|\nabla|\Psi||=|\nabla\Psi|$, so $|\Psi|$ has the same energy and is also a ground state.
3. By the Harnack inequality, which holds for Coulomb potentials on connected configuration space, a non-negative solution that is not identically zero is positive everywhere. Hence $\Psi$ has no nodes.
4. Two functions without nodes cannot be orthogonal, so the ground state is non-degenerate.
5. Exchange of the electrons therefore gives $\pm\Psi$. The minus sign would force $\Psi=0$ at $\mathbf r_1=\mathbf r_2$, so the sign is plus.

By the Pauli principle, a symmetric spatial function belongs to the spin singlet. The triplet is antisymmetric in space, and non-degeneracy gives $E_T>E_S$.

## The splitting as a surface integral

Put A at $z=-a$ and B at $z=+a$, with $R=2a$. Let $\Psi_S,\Psi_T$ be real and normalised, and define

$$\Phi=\frac{\Psi_S+\Psi_T}{\sqrt2},\qquad \Phi'(\mathbf r_1,\mathbf r_2)=\Phi(\mathbf r_2,\mathbf r_1)=\frac{\Psi_S-\Psi_T}{\sqrt2}.$$

The premise for large $R$ is that, with a suitable sign of $\Psi_T$, $\Phi$ tends to one atomic ground state at A for electron 1 and one at B for electron 2.

Let $\Omega$ be the region $z_1<z_2$. Multiply the equation for $\Psi_S$ by $\Psi_T$ and the equation for $\Psi_T$ by $\Psi_S$, subtract, and integrate over $\Omega$. The potential cancels, and Gauss's theorem gives

$$(E_T-E_S)\int_\Omega\Psi_S\Psi_T=\tfrac12\int_{z_1=z_2=z}(\Psi_T D\Psi_S-\Psi_S D\Psi_T)\,dz\,d^2\rho_1\,d^2\rho_2 ,$$

where $D=\partial_{z_1}-\partial_{z_2}$. The unit normal contributes $1/\sqrt2$ and the surface element $\sqrt2$.

The left integral is $\tfrac12\int_\Omega(\Phi^2-\Phi'^2)\to\tfrac12$. The bracket on the right is $\Phi D\Phi'-\Phi'D\Phi$. Relabelling the electrons turns its first term into a copy of the second, so

$$E_T-E_S=-2\int\Phi' D\Phi\;dz\,d^2\rho_1\,d^2\rho_2 .$$

## The wave function between the centres

Write $\Phi=\chi\,e^{-r_{1A}-r_{2B}}/\pi$. The mean of $E_S$ and $E_T$ is taken as $-1$, on the premise that its deviation falls faster than $1/R$. The exponentially small splitting is dropped from the equation for $\Phi$.

The Gaussian weight found below makes the transverse distances of order $\sqrt R$. Near the axis, $\partial_{z_1}$ acting on the exponential gives $-1$ and $\partial_{z_2}$ gives $+1$. To leading order,

$$D\chi=\left[\frac1{a-z_1}+\frac1{a+z_2}-\frac1R-\frac1{r_{12}}\right]\chi .$$

Second derivatives and transverse terms are dropped. They are of order $1/R$ over the path length of order $\sqrt R$ where the electrons meet, which changes $\ln\chi$ by order $R^{-1/2}$.

Follow the path $z_1=z-t$, $z_2=z+t$, on which $D=-d/dt$. It starts at $t=T=a-|z|$, where one electron is at its own centre. If electron 1 is at A, then $r_{1B}=R$ and $r_{12}=r_{2A}$, so the bracket's potentials cancel and electron 2 leaves B as from an isolated atom. Thus $\chi=1$ there, and the mirror argument covers electron 2 at B. With $\rho=|\boldsymbol\rho_1-\boldsymbol\rho_2|$,

$$\ln\chi=\int_0^T\left[\frac1{a-z+t}+\frac1{a+z+t}-\frac1{2a}-\frac1{\sqrt{4t^2+\rho^2}}\right]dt .$$

The last term integrates to $\tfrac12\operatorname{arsinh}(2T/\rho)\to\tfrac12\ln(4T/\rho)$ for $T\gg\rho$. Hence, at $z_1=z_2=z$,

$$\chi=\frac{2a}{a+|z|}\,e^{-(a-|z|)/(2a)}\sqrt{\frac{\rho}{a-|z|}} .$$

## The asymptotic splitting

On the surface, $D\Phi=-2\Phi$ to leading order, because $D\ln\chi$ is of order $1/\rho\sim R^{-1/2}$. For each electron,

$$r_{iA}+r_{iB}\simeq R+\beta\rho_i^2,\qquad \beta=\frac{a}{a^2-z^2}.$$

Since $\chi$ is unchanged by exchange on the surface,

$$E_T-E_S=\frac4{\pi^2}e^{-2R}\int dz\,d^2\rho_1\,d^2\rho_2\;\chi^2e^{-\beta(\rho_1^2+\rho_2^2)} .$$

With $\mathbf P=(\boldsymbol\rho_1+\boldsymbol\rho_2)/2$, one has $\rho_1^2+\rho_2^2=2P^2+\rho^2/2$ and unit Jacobian, so

$$\int d^2\rho_1\,d^2\rho_2\,\rho\,e^{-\beta(\rho_1^2+\rho_2^2)}=\frac{\pi}{2\beta}\cdot\frac{\sqrt2\,\pi^{3/2}}{\beta^{3/2}}=\frac{\pi^{5/2}}{\sqrt2\,\beta^{5/2}} .$$

Setting $|z|=ax$ and collecting powers of $a=R/2$ gives the Herring–Flicker result

$$E_T-E_S=C\,R^{5/2}e^{-2R},\qquad C=4\sqrt\pi\int_0^1\sqrt{1+x}\,(1-x)^{3/2}e^{x-1}dx ,$$

with $C$ = 1.637. Relative corrections are of order $R^{-1/2}$ by the estimates above.

## The Heitler–London splitting

Let $\phi_A,\phi_B$ be the atomic ground states. The trial functions $\phi_A(1)\phi_B(2)\pm\phi_B(1)\phi_A(2)$ have energies $-1+(Q\pm A)/(1\pm S^2)$. Here $S$ is the overlap, and $Q$ and $A$ are the direct and exchange integrals of $1/R+1/r_{12}-1/r_{1B}-1/r_{2A}$. Subtracting,

$$E_T-E_S=-\frac{2(A-S^2Q)}{1-S^4}\to-2A ,$$

where terms smaller by a further factor $e^{-2R}$, up to powers of $R$, are dropped.

Use $\xi=(r_A+r_B)/R$ and $\eta=(r_A-r_B)/R$, with volume element $(R/2)^3(\xi^2-\eta^2)\,d\xi\,d\eta\,d\varphi$. Then

$$S=e^{-R}\left(1+R+\frac{R^2}3\right),\quad \int\frac{\phi_A\phi_B}{r_B}=e^{-R}(1+R),\quad A=\frac{S^2}R-2Se^{-R}(1+R)+K ,$$

where $K$ is the Coulomb self-repulsion integral of $\phi_A\phi_B$. In the Neumann expansion of $1/r_{12}$, the angular integrals leave the Legendre orders 0 and 2:

$$K=\frac{R^5}8\iint_1^\infty e^{-R(\xi_1+\xi_2)}\left[f(\xi_1)f(\xi_2)Q_0(\xi_>)+\tfrac{16}{45}P_2(\xi_<)Q_2(\xi_>)\right]d\xi_1d\xi_2 ,$$

with $f=2(\xi^2-\tfrac13)$, and $\xi_<,\xi_>$ the smaller and larger of $\xi_1,\xi_2$.

For large $R$ put $\xi_i=1+x_i/R$ and $m=\max(x_1,x_2)$. Then $f\to\tfrac43$, $P_2\to1$, $Q_0\to\tfrac12\ln(2R/m)$ and $Q_2\to Q_0-\tfrac32$. Under the weight $e^{-x_1-x_2}$, $m$ has density $2e^{-m}(1-e^{-m})$, so the mean of $\ln m$ is $\ln2-\gamma$, with $\gamma$ Euler's constant. The mean of $Q_0$ is $\tfrac12(\ln R+\gamma)$, and

$$K\to R^3e^{-2R}\left[\tfrac2{15}(\ln R+\gamma)-\tfrac1{15}\right].$$

The other two terms of $A$ tend to $(\tfrac19-\tfrac23)R^3e^{-2R}$. Therefore

$$(E_T-E_S)_{HL}\to R^3e^{-2R}\left[\tfrac{56}{45}-\tfrac4{15}(\ln R+\gamma)\right].$$

The logarithm makes this negative as $R\to\infty$, which contradicts the singlet theorem. With the full integrals in $-2A$, the splitting is positive at $R$ = 49 and negative at $R$ = 50.

## Illustration: H$_2$ and a donor pair at 8 to 15 Bohr radii

The donor model has an assumed effective mass of 0.07 $m_e$ and an assumed relative permittivity of 12.5. These give $a^*$ = 9.45 nm and $E^*$ = 12.2 meV. The energy columns use $C R^{5/2}e^{-2R}$. The last column divides the Heitler–London value $-2A$ by this expression.

| $R$ | H$_2$: $E_T-E_S$ (eV) | Donor spacing (nm) | Donors: $E_T-E_S$ (eV) | Heitler–London ratio |
|---|---|---|---|---|
| 8 | 9.07 × 10⁻⁴ | 75.6 | 4.06 × 10⁻⁷ | 0.936 |
| 10 | 2.90 × 10⁻⁵ | 94.5 | 1.30 × 10⁻⁸ | 0.875 |
| 12 | 8.39 × 10⁻⁷ | 113 | 3.76 × 10⁻¹⁰ | 0.823 |
| 15 | 3.63 × 10⁻⁹ | 142 | 1.63 × 10⁻¹² | 0.752 |

In H$_2$ the distances $R$ are in bohr. The ratio is the same for both systems because they share one scaled Hamiltonian, and it falls from row to row.